# Polarized absorption by nanotubes in a zeolite film

## Problem

A model chip stack contains an insulating zeolite film with straight, parallel channels in the plane of the film. Some channels hold one carbon nanotube each, of diameter 0.4 nm, with its axis along $z$. Light falls on the film at normal incidence. Its electric field lies in the film plane, either along $z$ (axial) or along $x$ (transverse).

**Electronic model.** The tube is a rolled graphene sheet of radius $R$ with the Dirac Hamiltonian

$$H=\hbar v(\kappa_\mu\sigma_x+k\,\sigma_y),\qquad \kappa_\mu=\frac{\mu-1/3}{R},\qquad \mu=0,\pm1,\pm2,\dots$$

Here $\mu$ is the angular index, $k$ is the axial wave number, and $\sigma_x,\sigma_y$ are Pauli matrices in the sublattice space. The envelope functions are $e^{i(\mu-1/3)\theta}e^{ikz}$ times a two-component spinor. The valence states are full and the conduction states empty. The second valley is the time-reversed copy and has the same transition energies. Curvature and electron-hole attraction are left out.

**Dielectric model.** The tube is an infinitely long, thin cylindrical shell. One real relative permittivity $\varepsilon$ describes the space inside and outside it. The filled channels are so far apart that the fields of other tubes are left out. Fields vary as $e^{-i\omega t}$, and $E_0$ is the amplitude of the field in the film far from the tube.

For a transverse field, the sheet conductivity that relates the circumferential current to the total field on the shell is

$$\sigma(\omega)=-i\omega\varepsilon_0\left[d_b+\frac{d_r\,\omega_0^2}{\omega_0^2-\omega^2-i\gamma\omega}\right].$$

The term with $d_r$ is the lowest cross-polarized resonance, placed at the band-edge energy $\hbar\omega_0$ found in part (a). The term with $d_b$ is a lossless background from other transitions.

| Quantity | Value | Status |
|---|---|---|
| tube diameter $2R$ | 0.4 nm | given |
| field amplitude $E_0$ | 10⁵ V/m | given |
| Dirac velocity $v$ | 10⁶ m/s | assumed |
| relative permittivity $\varepsilon$ | 2 | assumed |
| background length $d_b$ | 0.4 nm | assumed |
| resonance length $d_r$ | 0.3 nm | assumed |
| linewidth $\hbar\gamma$ | 0.3 eV | assumed |

**(a)** Derive the selection rules for axial and transverse light. Find the band-edge energies $E_{11}$, $E_{22}$ and $E_{12}$, where $E_{ij}$ leads from valence subband $i$ to conduction subband $j$ and the subbands are numbered by increasing $|\kappa_\mu|$.

**(b)** Derive the total field inside the tube for transverse light.

**(c)** Find the energy of the cross-polarized absorption peak, and the factor by which screening changes its height.

**(d)** Find the power absorbed per unit length for transverse light at $\hbar\omega_0$, without and with the induced charge, and at the shifted peak.

**(e)** At $\hbar\omega_0$, assume that the axial sheet conductivity has the same real part as $\sigma(\omega_0)$. Find the ratio of axial to transverse absorption, and the absorbed power when the field makes an angle of 60° with the tube axis.

## Solution

### (a) Selection rules and energies

**Angular factor.** At normal incidence the light field does not vary along $z$, so $k$ is conserved. Its variation across the tube is left out.

Axial light enters through a vector potential $A_z$. For an electron of charge $-e$ it replaces $k$ by $k+eA_z/\hbar$, which gives the perturbation $evA_z\sigma_y$. This does not depend on $\theta$, hence

$$\text{axial light:}\qquad \Delta\mu=0 .$$

A transverse field $E_{in}$ on the shell gives the potential energy $eE_{in}x=eE_{in}R\cos\theta$. Its angular matrix element is

$$\frac{1}{2\pi}\int_0^{2\pi}e^{-i\mu'\theta}\cos\theta\,e^{i\mu\theta}\,d\theta=\tfrac12\left(\delta_{\mu',\mu+1}+\delta_{\mu',\mu-1}\right),$$

hence

$$\text{transverse light:}\qquad \Delta\mu=\pm1 .$$

**Spinor factor.** Write $\kappa_\mu=q\cos\tau$ and $k=q\sin\tau$ with $q>0$. Then $H=\hbar vq(\sigma_x\cos\tau+\sigma_y\sin\tau)$, with energies $\pm\hbar vq$. The projectors on the conduction and valence states are

$$P_{c,v}(\tau)=\tfrac12\left[1\pm(\sigma_x\cos\tau+\sigma_y\sin\tau)\right].$$

For axial light the squared spinor element is

$$|\langle c,\tau|\sigma_y|v,\tau\rangle|^2=\mathrm{Tr}\left[P_c(\tau)\,\sigma_y\,P_v(\tau)\,\sigma_y\right]=\cos^2\tau .$$

It equals 1 at the band edge $k=0$. Every subband pair with equal $\mu$ is therefore allowed there, which gives the series $E_{ii}$.

The transverse perturbation is the unit matrix in sublattice space. Its squared spinor element is

$$|\langle c,\tau'|v,\tau\rangle|^2=\mathrm{Tr}\left[P_c(\tau')P_v(\tau)\right]=\tfrac12\left[1-\cos(\tau'-\tau)\right].$$

At $k=0$ the angle $\tau$ is 0 for $\kappa_\mu>0$ and $\pi$ for $\kappa_\mu<0$. The element is then 1 if $\kappa$ changes sign in the transition, and 0 if it does not.

| Subband $i$ | $\mu$ | $\kappa_\mu R$ |
|---|---|---|
| 1 | 0 | −1/3 |
| 2 | 1 | 2/3 |
| 3 | −1 | −4/3 |
| 4 | 2 | 5/3 |

Neighbouring values of $\mu$ with opposite signs of $\kappa_\mu$ are 0 and 1. At the band edge, transverse light therefore drives $E_{12}$ and $E_{21}$. The transition from subband 1 to subband 3 also has $|\Delta\mu|=1$, but its spinor element vanishes at $k=0$.

**Energies.** With $R$ = 0.200 nm, the energy scale is

$$\frac{\hbar v}{R}=\hbar\times v\div R,$$

that is, (6.582 × 10⁻¹⁶ eV s) × (10⁶ m/s) ÷ (2.00 × 10⁻¹⁰ m) = 3.29 eV. Adding the valence and conduction edge energies gives:

- $E_{11}=2\hbar v|\kappa_0|=\dfrac{2\hbar v}{3R}$ = **2.19 eV**, axial
- $E_{22}=2\hbar v|\kappa_1|=\dfrac{4\hbar v}{3R}$ = **4.39 eV**, axial
- $E_{12}=E_{21}=\hbar v(|\kappa_0|+|\kappa_1|)=\dfrac{\hbar v}{R}$ = **3.29 eV**, transverse

In this model the bare cross-polarized energy lies midway between $E_{11}$ and $E_{22}$. It fixes $\omega_0=v/R$ = 5.00 × 10¹⁵ s⁻¹.

### (b) Field inside the tube

At $\omega_0$ the phase of the light changes by $\omega_0R\sqrt{\varepsilon}/c$ = 0.00472 rad over one radius. The applied field is therefore taken as uniform across the tube, and the potential $\Phi$ obeys Laplace's equation on both sides of the shell. For a field along $x$,

$$\Phi_{in}=-E_{in}\,r\cos\theta,\qquad \Phi_{out}=-E_0\,r\cos\theta+\frac{B\cos\theta}{r}.$$

**Continuity of the potential** at $r=R$ gives

$$\frac{B}{R^2}=E_0-E_{in}.$$

**Surface charge.** The tangential field on the shell is $E_\theta=-E_{in}\sin\theta$, so the sheet current is $K_\theta=-\sigma E_{in}\sin\theta$. Charge conservation for the surface charge density $\rho_s$ reads

$$-i\omega\rho_s+\frac1R\frac{\partial K_\theta}{\partial\theta}=0
\quad\Rightarrow\quad
\rho_s=\frac{i\sigma}{\omega R}\,E_{in}\cos\theta .$$

**Gauss's law** at the shell uses the radial fields

$$E_r^{out}=\left(E_0+\frac{B}{R^2}\right)\cos\theta=(2E_0-E_{in})\cos\theta,\qquad E_r^{in}=E_{in}\cos\theta .$$

The condition $\varepsilon\varepsilon_0(E_r^{out}-E_r^{in})=\rho_s$ becomes

$$2\varepsilon\varepsilon_0(E_0-E_{in})=\frac{i\sigma}{\omega R}E_{in},$$

and therefore

$$\boxed{E_{in}=\frac{E_0}{1+y(\omega)},\qquad y(\omega)=\frac{i\sigma(\omega)}{2\varepsilon\varepsilon_0\omega R}}$$

*Unit check:* $\sigma$ is in A/V, and $\varepsilon_0\omega R$ is in (A s V⁻¹ m⁻¹)(s⁻¹)(m) = A/V, so $y$ is a pure number.

The total potential on the shell still varies as $\cos\theta$. The rule $\Delta\mu=\pm1$ therefore survives the screening.

For axial light the field and the current do not vary along the infinite tube. No charge accumulates, and the tangential field is continuous at the shell, so the full amplitude $E_0$ acts on the electrons.

### (c) Shifted peak

Insert the given $\sigma(\omega)$ into $y$ and define

$$b=\frac{d_b}{2\varepsilon R},\qquad a=\frac{d_r}{2\varepsilon R},\qquad D=\omega_0^2-\omega^2-i\gamma\omega .$$

Then

$$y=b+\frac{a\omega_0^2}{D}.$$

The denominator is $2\varepsilon R$ = 0.800 nm, which gives $b$ = 0.500 and $a$ = 0.375.

**Absorbed power.** Averaged over time, the power per unit length is

$$P_\perp=\tfrac12\,\mathrm{Re}\,\sigma\,|E_{in}|^2R\int_0^{2\pi}\sin^2\theta\,d\theta=\frac{\pi R}{2}\,\frac{\mathrm{Re}\,\sigma}{|1+y|^2}\,E_0^2 .$$

The fraction is the real part of an effective conductivity $\sigma_{eff}=\sigma/(1+y)$. To see this, write

$$\mathrm{Re}\,\sigma_{eff}=\frac{\mathrm{Re}[\sigma(1+y^*)]}{|1+y|^2},$$

where $\sigma y^*=-i|\sigma|^2/(2\varepsilon\varepsilon_0\omega R)$ is purely imaginary and drops out.

**Separating the resonance.** Since $\sigma=-2i\varepsilon\varepsilon_0\omega R\,y$, the frequency dependence follows from

$$\frac{y}{1+y}=1-\frac{D}{(1+b)D+a\omega_0^2}
=\frac{b}{1+b}+\frac{a\,\omega_0^2}{(1+b)^2}\,\frac{1}{\Omega^2-\omega^2-i\gamma\omega},$$

with

$$\boxed{\Omega=\omega_0\sqrt{1+\frac{a}{1+b}}}$$

The first term is real and does not absorb. The second gives, with $2\varepsilon\varepsilon_0Ra=\varepsilon_0d_r$,

$$\mathrm{Re}\,\sigma_{eff}=\frac{1}{(1+b)^2}\,\frac{\varepsilon_0d_r\omega_0^2}{\gamma}\,
\frac{1}{1+\left[(\Omega^2-\omega^2)/(\gamma\omega)\right]^2}.$$

The last factor has its maximum, 1, at $\omega=\Omega$. Without the induced charge the same steps with $y=0$ in the field give a peak at $\omega_0$ of height $\varepsilon_0d_r\omega_0^2/\gamma$. The results are:

- peak energy $\hbar\Omega$ = **3.68 eV**
- blueshift $\hbar(\Omega-\omega_0)$ = **0.388 eV**
- ratio of screened to unscreened peak height $1/(1+b)^2$ = **0.444**

The resonance's own polarization moves the peak, and the background polarization lowers it. With $b=0$ the peak would shift without losing height.

### (d) Absorbed power for transverse light

At $\omega_0$ the resonance term of the conductivity is real:

$$\mathrm{Re}\,\sigma(\omega_0)=\frac{\varepsilon_0d_r\omega_0^2}{\gamma}.$$

With $\gamma$ = 4.56 × 10¹⁴ s⁻¹ this is 1.46 × 10⁻⁴ A/V.

**Without induced charge,** $E_{in}=E_0$ and

$$P_0=\frac{\pi R}{2}\,\mathrm{Re}\,\sigma(\omega_0)\,E_0^2 .$$

Numerically, ½π × (2.00 × 10⁻¹⁰ m) × (1.46 × 10⁻⁴ A/V) × (10⁵ V/m)² = **4.58 × 10⁻⁴ W/m**.

**With induced charge at $\omega_0$,** $D=-i\gamma\omega_0$, so

$$1+y(\omega_0)=1+b+i\,\frac{a\omega_0}{\gamma},\qquad
|1+y(\omega_0)|^2=(1+b)^2+\left(\frac{a\omega_0}{\gamma}\right)^2 .$$

The real part is 1.50 and the imaginary part is 4.11, which gives $|1+y(\omega_0)|^2$ = 19.2. The absorbed power falls by this factor.

**At the shifted peak,** part (c) gives $P_\perp(\Omega)=P_0/(1+b)^2$.

| Photon energy | Induced charge | $P_\perp$ in W/m |
|---|---|---|
| $\hbar\omega_0$ = 3.29 eV | left out | 4.58 × 10⁻⁴ |
| $\hbar\omega_0$ = 3.29 eV | included | **2.39 × 10⁻⁵** |
| $\hbar\Omega$ = 3.68 eV | included | **2.03 × 10⁻⁴** |

### (e) Dependence on the polarization angle

For axial light the field $E_0$ has the same value all around the circumference $2\pi R$:

$$P_\parallel=\tfrac12\,\mathrm{Re}\,\sigma_\parallel\,E_0^2\,(2\pi R)=\pi R\,\mathrm{Re}\,\sigma_\parallel\,E_0^2 .$$

With the assumed $\mathrm{Re}\,\sigma_\parallel=\mathrm{Re}\,\sigma(\omega_0)$ this equals $2P_0$ = 9.15 × 10⁻⁴ W/m. The ratio at $\hbar\omega_0$ is

$$\frac{P_\parallel}{P_\perp}=2\,|1+y(\omega_0)|^2,$$

which is **38.3**. The factor 2 is geometric, since the average of $\sin^2\theta$ around the tube is 1/2. The rest comes from the induced charge.

For a field at angle $\beta$ to the axis, the axial amplitude is $E_0\cos\beta$ and the transverse one is $E_0\sin\beta$. The axial response is uniform in $\theta$, while the transverse response varies as the first angular harmonic. Their cross terms integrate to zero around the tube, so the powers add:

$$P(\beta)=P_\parallel\cos^2\beta+P_\perp\sin^2\beta .$$

At $\beta$ = 60° the axial part is 2.29 × 10⁻⁴ W/m and the transverse part is 1.79 × 10⁻⁵ W/m. The sum is $P(\beta)$ = **2.47 × 10⁻⁴ W/m**.